# The three-halves law for the uniform reversal barrier near coercivity: a program that tests the result

```python
"""
Result under test: for f(P) = -a P^2/2 + b P^4/4 - E P, the barrier density for
uniform reversal out of the metastable state (P < 0, E > 0) obeys
    barrier = (4/3) (3 a b)^(-1/4) (Ec - E)^(3/2) * [1 + margin/36 + ...],
with Ec = 2 a^(3/2) / (3 sqrt(3 b)) and margin = (Ec - E)/Ec.
P: polarization, E: field in the film, a, b: Landau coefficients,
Ps = sqrt(a/b): zero-field polarization, g: gradient coefficient.
Reduced variables: p = P/Ps, lengths in sqrt(g/a), energy density in a Ps^2.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import minimize_scalar, brentq

mp.mp.dps = 50


def stationary_points(margin):
    """Metastable minimum, saddle and stable minimum, by a polynomial solver."""
    h = 2 * (1 - mp.mpf(margin)) / (3 * mp.sqrt(3))
    found = mp.polyroots([1, 0, -1, -h], maxsteps=1000, extraprec=300)
    return h, sorted(mp.re(r) for r in found)


def reduced_barrier(margin):
    """Barrier over its zero-field value, from energies at stationary points."""
    h, (p1, p2, p3) = stationary_points(margin)
    energy = lambda p: p**4 / 4 - p**2 / 2 - h * p
    return 4 * (energy(p2) - energy(p1))


prefactor = mp.mpf(32) / 27 * mp.sqrt(mp.mpf(2) / 3)


def leading_law(margin):
    return prefactor * mp.mpf(margin) ** mp.mpf("1.5")


def local_exponent(margin):
    step = mp.mpf("1e-6")
    up = reduced_barrier(margin * mp.exp(step))
    down = reduced_barrier(margin * mp.exp(-step))
    return (mp.log(up) - mp.log(down)) / (2 * step)


# Exact closed form, limiting exponent, first correction and global bound
for margin in (1e-6, 0.01, 0.3, 0.8, 1.0):
    u = mp.acos(1 - mp.mpf(margin)) / 3
    closed = 16 / mp.sqrt(3) * mp.cos(u) * mp.sin(u) ** 3
    assert abs(closed / reduced_barrier(margin) - 1) < 1e-20
tiny = mp.mpf("1e-8")
assert abs(local_exponent(tiny) - 1.5) < 1e-7
correction = (reduced_barrier(tiny) / leading_law(tiny) - 1) / tiny
assert abs(correction * 36 - 1) < 1e-5
ratios = []
for margin in np.linspace(0.02, 1.0, 30):
    ratio = reduced_barrier(margin) / leading_law(margin)
    q = mp.sin(mp.acos(1 - mp.mpf(margin)) / 6) ** 2
    formula = 27 * (1 - 2*q) * (1 - q) ** mp.mpf("1.5") / (3 - 4*q) ** 3
    assert abs(ratio / formula - 1) < 1e-20
    ratios.append(float(ratio))
assert ratios[0] > 1 and np.all(np.diff(ratios) > 0)
assert abs(ratios[-1] - 27 * np.sqrt(3) / (32 * np.sqrt(2))) < 1e-12

# Example inputs in SI: round or rough values, see printed labels
Ps, Ec, thickness, width = 0.20, 2.0e8, 10e-9, 10e-9
margin, temperature = 0.05, 300.0
g, curie, attempt_time = 5e-10, 700.0, 1e-12
breakdown, tunnel_barrier, tunnel_mass = 4e8, 2.0, 0.2
interlayer, eps_interlayer = 1e-9, 3.9
a = 1.5 * np.sqrt(3) * Ec / Ps
b = a / Ps**2
field = (1 - margin) * Ec
volume = thickness * width**2
kT = sc.k * temperature


def coercive_direct(a_coef, b_coef):
    """Largest field that still admits a stationary state with P < 0."""
    search = minimize_scalar(lambda P: a_coef * P - b_coef * P**3,
                             bounds=(-np.sqrt(a_coef / b_coef), 0),
                             method="bounded", options={"xatol": 1e-12})
    return -search.fun


def barrier_direct(E):
    """Barrier density by separate searches for the minimum and the maximum."""
    f = lambda P: -a * P**2 / 2 + b * P**4 / 4 - E * P
    Pc = Ps / np.sqrt(3)
    opts = {"xatol": 1e-12}
    low = minimize_scalar(f, bounds=(-1.2 * Ps, -Pc), method="bounded",
                          options=opts)
    top = minimize_scalar(lambda P: -f(P), bounds=(-Pc, 0), method="bounded",
                          options=opts)
    return -top.fun - low.fun, low.x, top.x


assert abs(coercive_direct(a, b) / Ec - 1) < 1e-9
barrier, P_min, P_saddle = barrier_direct(field)
law = 4 / 3 * (3 * a * b) ** -0.25 * (margin * Ec) ** 1.5
assert abs(barrier / law - 1 - margin / 36) < 1e-4
zero_field_barrier = barrier_direct(0.0)[0]
assert abs(zero_field_barrier / (a**2 / (4 * b)) - 1) < 1e-6

# Margin at which the uniform barrier of the region has shrunk to kT
thermal_margin = (kT / (float(prefactor) * volume * zero_field_barrier)) ** (2/3)
assert abs(barrier_direct((1 - thermal_margin) * Ec)[0] * volume / kT - 1) < 2e-3

# Softening of the saddle and the width at which a second mode goes unstable
_, (p1, p2, p3) = stationary_points(tiny)
soft_exact = (1 - 3 * p2**2) * a
soft_law = 2 * (3 * a * b) ** 0.25 * np.sqrt(float(tiny) * Ec)
assert abs(soft_exact / soft_law - 1) < 1e-3
saddle_curvature = -a + 3 * b * P_saddle**2
critical_width = np.pi * np.sqrt(g / abs(saddle_curvature))


def unstable_modes(length, points=300):
    """Negative modes at the uniform saddle, one lateral direction, free ends."""
    dx = length / points
    lap = 2 * np.eye(points) - np.eye(points, k=1) - np.eye(points, k=-1)
    lap[0, 0] = lap[-1, -1] = 1
    hessian = g * lap / dx**2 + saddle_curvature * np.eye(points)
    return int(np.sum(np.linalg.eigvalsh(hessian) < 0))


assert unstable_modes(0.97 * critical_width) == 1
assert unstable_modes(1.03 * critical_width) == 2


def nucleus(margin):
    """Cylindrical stationary nucleus by shooting; y = p - p(metastable).
    It is uniform along the thickness and far from lateral edges; a nucleus at
    an edge, or one that varies along the thickness, can cost less.
    Returns gradient and potential energy per height, and half-height radius."""
    _, (p1, p2, p3) = stationary_points(margin)
    m, y_saddle, y_far = float(3 * p1**2 - 1), float(p2 - p1), float(p3 - p1)
    p1 = float(p1)
    force = lambda y: y * (m + 3 * p1 * y + y * y)

    def rhs(r, s):
        y, v = s[0], s[1]
        excess = y * y * (m / 2 + p1 * y + y * y / 4)
        return [v, force(y) - v / r, np.pi * r * v * v, 2 * np.pi * r * excess]

    def crossed(r, s):
        return s[0]

    def turned(r, s):
        return s[1]

    crossed.terminal, crossed.direction = True, -1
    turned.terminal, turned.direction = True, 1
    r0, r_end = 0.01 / np.sqrt(m), 40 / np.sqrt(m)

    def shoot(y0, dense=False):
        F = force(y0)
        start = [y0 + F * r0**2 / 4, F * r0 / 2, 0.0, 0.0]
        return solve_ivp(rhs, (r0, r_end), start, method="DOP853", rtol=1e-9,
                         atol=1e-11 * y_saddle, events=(crossed, turned),
                         dense_output=dense)

    low, high = 2 * (-p1 - np.sqrt(p1**2 - m / 2)), y_far
    for _ in range(50):
        middle = (low + high) / 2
        if len(shoot(middle).t_events[0]):
            high = middle
        else:
            low = middle
    path = shoot(low, dense=True)
    radius = brentq(lambda r: path.sol(r)[0] - low / 2, r0, path.t[-1])
    return path.y[2, -1], path.y[3, -1], radius


gradient_part, potential_part, radius = nucleus(margin)
# A stationary two-dimensional nucleus must have zero net potential energy
assert abs(potential_part) < 1e-3 * gradient_part
nucleus_energy = g * Ps**2 * thickness * (gradient_part + potential_part)
nucleus_radius = radius * np.sqrt(g / a)
wide, narrow = nucleus(4e-5), nucleus(1e-5)
nucleus_exponent = np.log(sum(wide[:2]) / sum(narrow[:2])) / np.log(4)
assert abs(nucleus_exponent - 1) < 0.02

# Heating that removes the margin, if a is proportional to (curie - T)
heating = (curie - temperature) * (1 - (1 - margin) ** (2 / 3))
a_hot = a * (1 - heating / (curie - temperature))
assert abs(coercive_direct(a_hot, b) / field - 1) < 1e-8

# Short-circuited film plus interlayer: voltage sum and continuity of D
matrix = np.array([[thickness, interlayer], [1.0, -eps_interlayer]])
film_field = np.linalg.solve(matrix, [0.0, -Ps / sc.epsilon_0])[0]
depolarizing = -film_field / Ps
expected = interlayer / (sc.epsilon_0 * (eps_interlayer*thickness + interlayer))
assert abs(depolarizing / expected - 1) < 1e-10

# WKB transmission through the tilted barrier at the injecting Fermi level
def decay(x):
    height = max(tunnel_barrier * sc.e - sc.e * field * x, 0.0)
    return np.sqrt(2 * tunnel_mass * sc.m_e * height) / sc.hbar


tunnel_end = min(thickness, tunnel_barrier / field)
log_transmission = -2 * quad(decay, 0, tunnel_end)[0] / np.log(10)

eV, nm3 = sc.e, 1e-27
region_barrier = barrier * volume
print("INPUTS (round or rough assumed values)")
print(f"Ps = {Ps*100:.1f} uC/cm2; Ec = {Ec/1e8:.2f} MV/cm")
print(f"thickness = {thickness*1e9:.1f} nm; width = {width*1e9:.1f} nm")
print(f"field margin = {100*margin:.1f} %; temperature = {temperature:.0f} K")
print(f"gradient coefficient g = {g:.1e} m^3/F")
print(f"Curie temperature = {curie:.0f} K; attempt time = {attempt_time:.0e} s")
print("UNIFORM REVERSAL")
print(f"a = {a:.4e} m/F; b = {b:.4e} m^5/(C^2 F)")
print(f"applied field = {field/1e8:.3f} MV/cm")
print(f"remaining field = {margin*Ec/1e8:.3f} MV/cm")
print(f"film voltage = {field*thickness:.3f} V")
print(f"P at metastable minimum = {P_min*100:.3f} uC/cm2")
print(f"P at saddle = {P_saddle*100:.3f} uC/cm2")
print(f"zero-field barrier density = {zero_field_barrier*nm3/eV:.5f} eV/nm^3")
print(f"barrier density, direct = {barrier*nm3/eV:.4e} eV/nm^3")
print(f"barrier density, 3/2 law = {law*nm3/eV:.4e} eV/nm^3")
print(f"region volume = {volume/nm3:.0f} nm^3")
print(f"region barrier, direct = {region_barrier/eV:.4f} eV")
print(f"region barrier, 3/2 law = {law*volume/eV:.4f} eV")
print(f"reduced prefactor = {float(prefactor):.5f}")
print(f"first correction coefficient = {float(correction):.6f}")
print(f"exact/leading at zero field = {ratios[-1]:.5f}")
print("margin | barrier/zero-field barrier | 3/2 law | local exponent")
for m_value in (0.2, 0.1, 0.05, 0.01, 0.001):
    print(f"{m_value:.3f} | {float(reduced_barrier(m_value)):.6e} | "
          f"{float(leading_law(m_value)):.6e} | "
          f"{float(local_exponent(m_value)):.6f}")
print("NEGLECTED EFFECTS")
print(f"kT = {kT/eV:.5f} eV; region barrier/kT = {region_barrier/kT:.2f}")
print(f"uniform-path waiting time = "
      f"{attempt_time*np.exp(region_barrier/kT):.1e} s")
print(f"margin where region barrier = kT: {100*thermal_margin:.3f} %")
print(f"width for second unstable mode = {critical_width*1e9:.3f} nm")
print(f"nucleus half-height radius = {nucleus_radius*1e9:.3f} nm")
print(f"cylindrical nucleus barrier, away from edges = {nucleus_energy/eV:.4f} eV")
print(f"nucleus barrier/kT = {nucleus_energy/kT:.2f}")
print(f"waiting time for this nucleus alone = {attempt_time*np.exp(nucleus_energy/kT):.1e} s")
print(f"nucleus barrier exponent near Ec = {nucleus_exponent:.4f}")
print(f"heating that removes the margin = {heating:.2f} K")
print(f"SiO2 interlayer: thickness = {interlayer*1e9:.1f} nm, "
      f"relative permittivity = {eps_interlayer:.1f}")
print(f"interlayer depolarizing coefficient/a = {depolarizing/a:.3f}")
print(f"assumed breakdown field = {breakdown/1e8:.1f} MV/cm")
print(f"applied/breakdown field = {field/breakdown:.3f}")
print(f"tunnel barrier = {tunnel_barrier:.1f} eV; mass = {tunnel_mass:.1f} m_e")
print(f"log10 of tunnel transmission = {log_transmission:.1f}")
print("checks complete")
```

Running it gives:

```
INPUTS (round or rough assumed values)
Ps = 20.0 uC/cm2; Ec = 2.00 MV/cm
thickness = 10.0 nm; width = 10.0 nm
field margin = 5.0 %; temperature = 300 K
gradient coefficient g = 5.0e-10 m^3/F
Curie temperature = 700 K; attempt time = 1e-12 s
UNIFORM REVERSAL
a = 2.5981e+09 m/F; b = 6.4952e+10 m^5/(C^2 F)
applied field = 1.900 MV/cm
remaining field = 0.100 MV/cm
film voltage = 1.900 V
P at metastable minimum = -13.595 uC/cm2
P at saddle = -9.369 uC/cm2
zero-field barrier density = 0.16216 eV/nm^3
barrier density, direct = 1.7569e-03 eV/nm^3
barrier density, 3/2 law = 1.7544e-03 eV/nm^3
region volume = 1000 nm^3
region barrier, direct = 1.7569 eV
region barrier, 3/2 law = 1.7544 eV
reduced prefactor = 0.96770
first correction coefficient = 0.027778
exact/leading at zero field = 1.03338
margin | barrier/zero-field barrier | 3/2 law | local exponent
0.200 | 8.704994e-02 | 8.655369e-02 | 1.505886
0.100 | 3.068768e-02 | 3.060135e-02 | 1.502858
0.050 | 1.083435e-02 | 1.081921e-02 | 1.501409
0.010 | 9.679689e-04 | 9.676997e-04 | 1.500279
0.001 | 3.060220e-05 | 3.060135e-05 | 1.500028
NEGLECTED EFFECTS
kT = 0.02585 eV; region barrier/kT = 67.96
uniform-path waiting time = 3.3e+17 s
margin where region barrier = kT: 0.301 %
width for second unstable mode = 2.358 nm
nucleus half-height radius = 1.194 nm
cylindrical nucleus barrier, away from edges = 0.4697 eV
nucleus barrier/kT = 18.17
waiting time for this nucleus alone = 7.8e-05 s
nucleus barrier exponent near Ec = 1.0008
heating that removes the margin = 13.45 K
SiO2 interlayer: thickness = 1.0 nm, relative permittivity = 3.9
interlayer depolarizing coefficient/a = 1.087
assumed breakdown field = 4.0 MV/cm
applied/breakdown field = 0.475
tunnel barrier = 2.0 eV; mass = 0.2 m_e
log10 of tunnel transmission = -19.5
checks complete
```
